# Escape barrier and critical radius for channelling in a bent crystal

A positive particle travelling between atomic planes is held by a potential well of depth $U_0$. When the crystal is bent, the centrifugal force pushes the particle towards the outer plane. It is tempting to lower the outer wall by the centrifugal energy at the wall and leave the rest of the well alone. That estimate makes the barrier vanish at twice the correct bending radius, where a quarter of the barrier in fact survives, because the bottom of the well moves and sinks as well. The correct square law has a trap of its own: continued below the critical radius, it predicts that the well recovers, although nothing is held there.

## Setting and theorem

The bent planes are concentric cylinders, and the particle moves in the plane perpendicular to their axis. Its distance from the axis is $r=R+x$, where $R$ is the bending radius of the mid-channel surface and $x$ is positive outwards. The potential energy of the straight channel is

$$U(x)=U_0\frac{x^2}{x_c^2},\qquad |x|\le x_c ,$$

and $U\le U_0$ everywhere beyond: the harmonic well is truncated at its rims $x=\pm x_c$, with no higher wall behind them. Neighbouring wells may touch or be separated by a flat roof.

The motion is classical, with $x_c\ll R$, small angles to the planes and constant $R$. Scattering and energy loss are left out at first. Let $p$ be the momentum along the planes at $x=0$, $E=\sqrt{m^2c^4+p^2c^2}$ and $v=pc^2/E$. Define

$$R_c=\frac{pv}{U'(x_c)}=\frac{pv\,x_c}{2U_0}.$$

The barrier $B$ is the energy needed to reach the lower rim from the lowest point of the effective well.

**Theorem.** To leading order in $x/R$ and in the angle to the planes,

$$B=\begin{cases}U_0\,(1-R_c/R)^2, & R\ge R_c,\\[2pt] 0, & R\le R_c,\end{cases}$$

and escape over this barrier takes place at the outer rim.

## Lemma 1: the transverse energy

**Lemma 1.** The conserved transverse energy is

$$E_\perp=\frac{c^2p_r^2}{2E}+U_{\rm eff}(x),\qquad U_{\rm eff}(x)=U(x)-\frac{pv}{R}\,x .$$

**Proof.** In polar coordinates the Hamiltonian is

$$H=\sqrt{m^2c^4+c^2p_r^2+c^2L^2/r^2}+U(x).$$

The potential does not depend on the polar angle, so the angular momentum $L$ is conserved. At $x=0$ the momentum along the planes is $L/R$, hence $L=pR$ and

$$\frac{L^2}{r^2}=\frac{p^2}{(1+x/R)^2}=p^2\left(1-\frac{2x}{R}+\frac{3x^2}{R^2}-\dots\right).$$

The square root therefore has the form $\sqrt{E^2+\delta}$ with $\delta=c^2p_r^2-2c^2p^2x/R$ to first order in $x/R$. Since $\sqrt{E^2+\delta}\approx E+\delta/(2E)$,

$$H\approx E+\frac{c^2p_r^2}{2E}-\frac{c^2p^2}{E}\frac{x}{R}+U(x).$$

Here $c^2p^2/E=pv$. Both $H$ and $E$ are constant, so $E_\perp=H-E$ is constant too. $\square$

The extra term gives the force $+pv/R$, directed outwards. For a slow ion of kinetic energy $T$, $pv=mv^2=2T$; for an ultrarelativistic particle, $pv\approx E$.

The second-order term in $x/R$ has two sources. The expansion of $L^2/r^2$ gives $3c^2p^2x^2/(2ER^2)$, and the term $-\delta^2/(8E^3)$ of the root gives $-c^4p^4x^2/(2E^3R^2)$. Their sum is

$$pv\,\frac{x^2}{R^2}\left(\frac32-\frac{v^2}{2c^2}\right),$$

which is used below to size this part of the error.

## Lemma 2: the shifted well

**Lemma 2.** For $|x|\le x_c$,

$$U_{\rm eff}(x)=\frac{U_0}{x_c^2}(x-x_0)^2-U_0\frac{R_c^2}{R^2},\qquad x_0=x_c\frac{R_c}{R}.$$

**Proof.** From the definition of $R_c$, $pv=2U_0R_c/x_c$. Therefore

$$U_{\rm eff}=\frac{U_0}{x_c^2}\left(x^2-2x_c\frac{R_c}{R}x\right)=\frac{U_0}{x_c^2}\left[(x-x_0)^2-x_0^2\right],$$

and $U_0x_0^2/x_c^2=U_0R_c^2/R^2$. $\square$

Bending shifts the parabola outwards and downwards without changing its curvature. The equation of motion is $(E/c^2)\ddot x=-2U_0(x-x_0)/x_c^2$, so the angular frequency is $\omega=\sqrt{2U_0c^2/(Ex_c^2)}$. The wavelength along the channel follows with $pv=Ev^2/c^2$:

$$\lambda=\frac{2\pi v}{\omega}=2\pi x_c\sqrt{\frac{pv}{2U_0}} .$$

It does not depend on $R$.

## Proof of the theorem

Let $R\ge R_c$. Then $0<x_0\le x_c$, and the minimum lies within the well. Lemma 2 gives the heights of the two rims above it:

$$U_{\rm eff}(\pm x_c)-U_{\rm eff}(x_0)=\frac{U_0}{x_c^2}(x_c\mp x_0)^2=U_0\left(1\mp\frac{R_c}{R}\right)^2 .$$

The upper sign belongs to the outer rim, which is the lower one. This is $B$. No further wall waits outside, because for $x>x_c$

$$U_{\rm eff}(x)\le U_0-\frac{pv}{R}x<U_0-\frac{pv}{R}x_c=U_{\rm eff}(x_c).$$

A particle that has passed the outer rim therefore keeps moving outwards across the following planes. Within this model it is not caught again.

Let $R<R_c$. The net force within the well is

$$\frac{pv}{R}-\frac{2U_0x}{x_c^2}\ \ge\ \frac{pv}{R}-\frac{2U_0}{x_c}=\frac{2U_0}{x_c}\left(\frac{R_c}{R}-1\right)>0 .$$

The effective potential falls all the way to the outer rim. Its lowest point in the well is that rim, so $B=0$. At $R=R_c$ the minimum has just reached the rim, and again $B=0$. $\square$

For $R<R_c$ the centre $x_0$ of the harmonic motion lies outside the rim. Harmonic motion passes its centre at least once in every half period, so the particle leaves the well within a length $\lambda/2$. The formula $U_0(1-R_c/R)^2$ fails here because it refers to a minimum of the parabola which the truncated well no longer contains.

**Remark (the tempting estimate).** Keeping the bottom at $x=0$ would give $U_0-pv\,x_c/R=U_0(1-2R_c/R)$. The missing piece, $U_0R_c^2/R^2$, is the depth by which the minimum has sunk. For $R\gg R_c$ the two expressions agree to first order in $R_c/R$; at $R=2R_c$ one gives zero and the other $U_0/4$.

**Test with orbits.** Relativistic orbits were integrated in fixed Cartesian axes, with only the force of the bent planes acting, for $p=\sqrt8\,mc$ and $R=10^5x_c$. For $R_c/R=0.2$, $0.5$ and $0.8$ the escape threshold was $0.6401$, $0.2501$ and $0.0400$ in units of $U_0$; the theorem gives $0.64$, $0.25$ and $0.04$. With $R_c/R=1.05$, particles started parallel to the planes at $x=-0.9x_c$, $0$ and $0.9x_c$ all left through the outer rim.

## Corollaries: angles and accepted beam

At $x_0$ a particle with angle $\theta$ to the bent plane has $p_r\approx p\theta$ and transverse kinetic energy $c^2p^2\theta^2/(2E)=pv\,\theta^2/2$. Setting this equal to $B$ gives the largest trapped angle for $R\ge R_c$:

$$\theta_{\max}=\sqrt{\frac{2U_0}{pv}}\left(1-\frac{R_c}{R}\right).$$

Now let a beam enter abruptly into the full curvature, parallel to the planes and spread evenly over the well. A particle is trapped if it starts nearer to $x_0$ than the outer rim is, that is, if $|x-x_0|<x_c-x_0$. This interval has width $2x_c(1-R_c/R)$, so the trapped fraction of the well width is $1-R_c/R$. The barrier carries the square, while the acceptance of a parallel beam carries the first power.

## Other well shapes

**Proposition.** For a smooth well, the barrier against outward escape vanishes when $R\le pv/\max U'$ and is positive when $R$ is larger.

**Proof.** The slope of the effective potential is $U'(x)-pv/R$. If $pv/R\ge\max U'$, it is nowhere positive and there is nothing to climb. If $pv/R<\max U'$, the potential rises over some interval, and a particle can be held at its foot. $\square$

The way in which the barrier vanishes depends on the shape. Suppose that the steepest point is an ordinary maximum of the slope, $U'\approx F-ks^2/2$, with $s$ the distance from that point and $k>0$. Put $\Delta=F-pv/R$, small and positive. The effective potential rises for $|s|<s_0=\sqrt{2\Delta/k}$, and the climb is

$$B=\int_{-s_0}^{s_0}\left(\Delta-\frac{ks^2}{2}\right)ds=2\Delta s_0-\frac{ks_0^3}{3}=\frac43\,\Delta\sqrt{\frac{2\Delta}{k}},$$

where $ks_0^2=2\Delta$ was used. This is a power $3/2$ of the distance from the critical point. A square law appears instead when the slope is largest at a sharp rim and is still increasing there at a finite rate. For most such wells it holds only close to the critical radius; for the parabola it holds at every $R\ge R_c$.

## Example: 400 GeV/c protons in bent silicon

The (110) planes of silicon are $0.1920$ nm apart, so $x_c=0.0960$ nm for touching wells. A rough typical depth is $U_0=22$ eV. With $pv=400$ GeV,

$$R_c=\frac{4.00\times10^{11}\ \text{eV}\times0.0960\ \text{nm}}{2\times22\ \text{eV}}=8.73\times10^{8}\ \text{nm}=0.873\ \text{m}.$$

For $R=5$ m, $R_c/R=0.1746$. The minimum moves by $0.0960\times0.1746=0.0168$ nm, and the barrier is $22\times(1-0.1746)^2=22\times0.681=15.0$ eV. The inner wall rises to $30.4$ eV. The critical angle falls from $10.5$ to $8.7$ µrad, and the trapped fraction of a parallel beam is $0.825$ of the well width.

At fixed energy and well shape, the barrier is $0.88$ eV at $R=1.25R_c$, $5.5$ eV at $2R_c$, $14.1$ eV at $5R_c$ and $17.8$ eV at $10R_c$. To keep a fraction $f$ of the straight barrier, the theorem requires $R\ge R_c/(1-\sqrt f)$. Staying slightly above $R_c$ is therefore a poor design rule in this model.

## What the model leaves out

**Shape of the well.** A more realistic well starts from the Molière potential of a silicon atom,

$$V(r)=\frac{Ze^2}{4\pi\varepsilon_0r}\sum_i\alpha_ie^{-\beta_ir/a},$$

with $\alpha=(0.1,0.55,0.35)$, $\beta=(6,1.2,0.3)$, $a=0.8853\,a_0Z^{-1/3}$ and $a_0$ the Bohr radius. It is averaged over each plane and over Gaussian thermal displacements of rough amplitude $0.0075$ nm, and all planes are summed. The depth is $22.7$ eV, close to the chosen $U_0$, but the largest slope is $588$ eV/nm against $458$ eV/nm at the harmonic rim. By the proposition the critical radius is then $0.68$ m, which is 22% below the harmonic value. At $R=5$ m the barrier is $16.0$ eV, or $0.70$ of its own straight depth, against $0.68$ for the parabola. The shape matters much more near $R_c$ than at $5$ m.

**Close collisions with nuclei.** Particles that come near a plane can be scattered out by its nuclei. Let the usable rim lie at $x_s<x_c$. For $x_0\le x_s$, Lemma 2 gives

$$B_s=\frac{U_0}{x_c^2}(x_s-x_0)^2=U_0\left(\frac{x_s}{x_c}-\frac{R_c}{R}\right)^2 .$$

If a layer of $2.5$ thermal amplitudes, $0.0187$ nm, is excluded at each plane, then $x_s/x_c=0.805$. The straight barrier becomes $14.2$ eV and the bent one $8.7$ eV, which is 42% below the $15.0$ eV found without the layer. In the parabola the usable well closes at $R=R_cx_c/x_s\approx1.08$ m. This closing radius depends strongly on the shape of the well. With the same layer, the Molière well has nearly the same barrier at $R=5$ m, $9.0$ eV, but it closes only at about $0.76$ m, because it is steeper near the planes. The thickness of the layer is a choice, and the result depends on it strongly. For a crystal only $2$ mm long, $2.5$ amplitudes is a cautious choice: a multiple-scattering estimate in the bent parabola at $R=5$ m gives energy gains comparable to the remaining climb only for particles that turn within about one thermal amplitude of a plane.

**Scattering by electrons.** Take a free electron at rest. In the centre-of-mass frame it has momentum $k$ and is turned through an angle $\vartheta$. Its transverse kick is $q=k\sin\vartheta$, and transforming back gives its recoil energy $K=(k^2/m_e)(1-\cos\vartheta)$, with maximum $K_{\max}=2k^2/m_e$. Hence

$$q^2=k^2(1-\cos\vartheta)(1+\cos\vartheta)=2m_eK\left(1-\frac{K}{K_{\max}}\right)\le2m_eK .$$

On average half of $q^2$ lies along $x$. A kick $q_x$ changes the transverse energy by $c^2(2p_rq_x+q_x^2)/(2E)$, and the first term averages to zero. The mean gain per length is thus at most $m_ec^2S/(2E)$, where $S$ is the energy lost to electrons per length. With a rough $S=0.5$ MeV/mm this expression gives $0.32$ eV/mm, or $0.64$ eV over a crystal of $2$ mm. The Bethe formula with the density effect gives $S\approx0.56$ MeV/mm, which would raise both numbers by about 12%.

The first term still spreads the energies. Its variance per kick is $4\,(c^2p_r^2/2E)(c^2q_x^2/2E)$, so the accumulated variance is about $4\bar K_\perp G$, with $\bar K_\perp$ the mean transverse kinetic energy and $G$ the mean gain over the crystal. A particle oscillating at half the barrier height has $\bar K_\perp\approx15.0/4\approx3.7$ eV, and with $0.64$ eV for $G$ the root-mean-square spread is about $\sqrt{4\times3.7\times0.64}\approx3$ eV. This is about a fifth of the barrier, so particles near the rim can be lost although the mean gain is small.

**Smaller effects.** The quantum level spacing $\hbar\omega$ is $0.022$ eV, so about 700 levels lie below the barrier and classical motion is a good description. The second-order curvature term is $1.5\times10^{-10}$ eV at the rim, and the neglected terms that contain the angle are also below $10^{-9}$ eV. A plate $0.5$ mm thick has a surface strain of $0.5\ \text{mm}/(2\times5\ \text{m})=5\times10^{-5}$.

**The real case.** Bent silicon crystals a few millimetres long, with radii from several metres to tens of metres, are used to deflect proton beams of hundreds of GeV. The example lies at the tightly bent end of that rough range and deflects by $2\ \text{mm}/5\ \text{m}=0.4$ mrad. Of the changes estimated here at $R=5$ m, the largest comes from excluding the layer of $2.5$ thermal amplitudes at each plane; for a crystal as short as $2$ mm it is a cautious estimate of the real loss.

## Wafer bow in ion implantation

For $1$ MeV boron, $pv=2.00$ MeV. The same planar model, with the boron nuclear charge and $a=0.8853\,a_0/(\sqrt5+\sqrt{14})^{2/3}$, gives a depth of $91$ eV. The harmonic critical radius is then $1.05$ µm. A wafer of radius $150$ mm with a rough bow of $0.1$ mm has a bending radius of $150^2/(2\times0.1)$ mm $=112.5$ m. Even if the channels had this full curvature, the barrier would fall by a fraction of about $2R_c/R=1.9\times10^{-8}$. In simple bending, planes perpendicular to the surface mainly fan out and stay nearly straight along the beam, so this is an upper estimate.

The change of direction is far larger. Between centre and edge the surface normal turns by $150\ \text{mm}/112.5\ \text{m}=1.33$ mrad, which is 14% of the critical angle of $9.55$ mrad for the full well depth. If a layer of $2.5$ thermal amplitudes is excluded at each plane, the critical angle is $7.4$ mrad and the share is 18%. For a parallel beam aligned at the centre, and a wafer that keeps its bow during implantation, bow thus acts on channelling mainly through local tilt. Even this effect is small: in the planar model the tilt at the edge reduces the trapped part of the well width by about 3% without the layer and 1% with it. The main computed values for both cases are collected in the numerical output.

## Calculated quantities

```
Orbit test: Rc/R, barrier/U0 from orbits, from formula
  0.2  0.6401  0.6400
  0.5  0.2501  0.2500
  0.8  0.0400  0.0400
Proton momentum: 400 GeV/c; pv: 399.999 GeV
Si lattice parameter: 0.5431 nm
(110) plane spacing: 0.1920 nm; half width xc: 0.0960 nm
Well depth U0 (rough input): 22.0 eV
Edge slope 2U0/xc: 458.3 eV/nm
Critical radius Rc: 0.873 m
Bending radius R: 5.0 m; Rc/R: 0.1746
Shift of minimum x0: 0.0168 nm
Barrier factor (1-Rc/R)^2: 0.6814
Outer barrier, grid search: 14.99 eV
Inner barrier, grid search: 30.35 eV
Critical angle, straight: 10.49 urad
Critical angle, bent: 8.66 urad
Oscillation wavelength: 57.5 um
Crystal length: 2.0 mm
Deflection angle: 0.40 mrad
Table: R/Rc, R in m, barrier in eV from grid search
   0.80  0.698  0.00
   1.00  0.873  0.00
   1.25  1.091  0.88
   2.00  1.746  5.50
   5.00  4.364  14.08
  10.00  8.728  17.82
Thermal amplitude (rough input): 0.0075 nm
Moliere depth: 22.71 eV; 20 to 40 terms: 1.9e-07 eV
Moliere largest slope: 587.9 eV/nm
Moliere critical radius: 0.680 m
Moliere barrier at R: 15.99 eV
Moliere barrier factor at R: 0.7039
Excluded layer at each plane: 0.0187 nm
Barrier with layer, straight: 14.25 eV
Barrier with layer, bent: 8.74 eV
Ratio bent/straight with layer: 0.6132
Stopping power (rough input): 0.5 MeV/mm
Electron heating: 0.319 eV/mm
Electron heating over crystal: 0.64 eV
Quantum level spacing: 0.0216 eV
Levels below bent barrier: about 695
Second-order curvature term at xc: 1.5e-10 eV
Surface strain, 0.5 mm thick plate: 5.0e-05
Boron energy: 1.0 MeV; pv: 1.9999 MeV
Boron depth: 91.2 eV; 20 to 40 terms: 9.4e-07 eV
Boron critical radius: 1.05 um
Wafer radius: 150 mm; bow (rough): 0.1 mm
Wafer bending radius: 112.5 m
Upper estimate of barrier loss: 1.9e-08
Edge tilt: 1.33 mrad
Boron critical angle: 9.55 mrad
```
